# One hopping charge, one Debye semicircle

Dear colleague,

The Debye equations follow from two premises: the polarisation responds linearly to the field, and its slow part decays exponentially after a step. A charge with two sites in a model gate oxide satisfies both for small fields, and it can be solved without using superposition. I solve it first, then compare it with the general statement.

**Conventions.** Harmonic quantities are real parts of amplitudes times $e^{+i\omega t}$, with $\omega=2\pi f>0$, and $\varepsilon^*=\varepsilon'-i\varepsilon''$ is the relative permittivity. The film has no leakage current, and its field $E$ is uniform.

## The two-site model

Each defect has a charge $+e$ that hops between two sites a distance $d$ apart along the field direction. A fixed charge $-e$ sits midway, so the dipole moment is $+p$ on site 1 and $-p$ on site 2, with $p=ed/2$. The defects have density $N$ and do not interact, and the field acting on each is $E$. All other polarisation follows the field without delay and gives the permittivity $\varepsilon_\infty$.

The site energies are $\mp pE$, and the barrier top, at the midpoint, does not shift. With $u=pE/k_BT$, the hopping rates are therefore

$$k_{2\to1}=k_0e^{u},\qquad k_{1\to2}=k_0e^{-u},\qquad k_0=\nu e^{-E_a/k_BT}.$$

Let $s=n_1-n_2$ be the difference of the occupation probabilities, with $n_1+n_2=1$. The rate equation is

$$\frac{ds}{dt}=k_0e^{u}(1-s)-k_0e^{-u}(1+s)=2k_0(\sinh u-s\cosh u).$$

In a constant field its stationary solution is $s=\tanh u$. For small $u$, $s$ is also of first order, and to that order

$$\frac{ds}{dt}=\frac{u-s}{\tau},\qquad \tau=\frac{1}{2k_0}.$$

The factor 2 arises because hops in both directions relax the difference $s$.

For a harmonic field, $i\omega\tau\hat s=\hat u-\hat s$, so $\hat s=\hat u/(1+i\omega\tau)$. The polarisation amplitude is $\hat P=\varepsilon_0(\varepsilon_\infty-1)\hat E+Np\hat s$. Setting it equal to $\varepsilon_0(\varepsilon^*-1)\hat E$ gives

$$\boxed{\varepsilon^*=\varepsilon_\infty+\frac{\Delta\varepsilon}{1+i\omega\tau},\qquad \Delta\varepsilon=\frac{Np^2}{\varepsilon_0k_BT}}$$

## The general statement

Now forget the sites. Hold a field $E_0$ until the polarisation is stationary, then remove it at $t=0$. The slow polarisation that remains is $\varepsilon_0\Delta\varepsilon E_0\varphi(t)$, with $\varphi(0)=1$ and $\varphi(\infty)=0$. By linearity, a field switched on at $t'$ produces $\varepsilon_0\Delta\varepsilon E_0[1-\varphi(t-t')]$.

A field history that vanishes in the remote past is a sum of steps $dE$, so

$$P_{\rm slow}(t)=\varepsilon_0\Delta\varepsilon\int_{-\infty}^{t}[1-\varphi(t-t')]\frac{dE}{dt'}\,dt'.$$

Integrate by parts. The boundary term vanishes at $t'=t$ because $\varphi(0)=1$, and in the remote past because $E=0$ there. With $\theta=t-t'$,

$$P_{\rm slow}(t)=\varepsilon_0\Delta\varepsilon\int_0^\infty\left(-\frac{d\varphi}{d\theta}\right)E(t-\theta)\,d\theta.$$

Let a harmonic field start at $t_0$ and let $t_0\to-\infty$. If $|d\varphi/d\theta|$ has a finite integral, the limit exists and gives

$$\varepsilon^*-\varepsilon_\infty=\Delta\varepsilon\int_0^\infty\left(-\frac{d\varphi}{dt}\right)e^{-i\omega t}\,dt.$$

For the two-site model, removing the field leaves $ds/dt=-s/\tau$, hence $\varphi=e^{-t/\tau}$. The integral becomes

$$\int_0^\infty\frac{e^{-t/\tau}}{\tau}e^{-i\omega t}\,dt=\frac{1}{1+i\omega\tau},$$

which reproduces the boxed result. The step experiment and the frequency sweep therefore contain the same $\tau$ and the same $\Delta\varepsilon$.

## What the spectrum must look like

With $x=\omega\tau$, the real and imaginary parts are

$$\varepsilon'=\varepsilon_\infty+\frac{\Delta\varepsilon}{1+x^2},\qquad \varepsilon''=\frac{\Delta\varepsilon\,x}{1+x^2}.$$

Eliminating $x$ gives

$$\left(\varepsilon'-\varepsilon_\infty-\frac{\Delta\varepsilon}{2}\right)^2+\varepsilon''^2=\left(\frac{\Delta\varepsilon}{2}\right)^2.$$

Since $\varepsilon''>0$, the plot of $\varepsilon''$ against $\varepsilon'$ is a semicircle of radius $\Delta\varepsilon/2$. The derivative of $\varepsilon''$ is proportional to $1-x^2$, so the loss peaks at $\omega\tau=1$ with height $\Delta\varepsilon/2$.

At half that height, $x/(1+x^2)=1/4$, or $x^2-4x+1=0$, with roots $x=2\pm\sqrt3$. The full width at half maximum is

$$\log_{10}\frac{2+\sqrt3}{2-\sqrt3}=$$ 1.144 decades of frequency.

## Numbers for the model film

Take a temperature of 300 K, a film thickness of 10 nm and a voltage amplitude of 0.01 V. The assumed model parameters are $N=$ 10²⁰ $\mathrm{cm^{-3}}$, $d=$ 0.3 nm, $E_a=$ 0.5 eV, $\nu=$ 10¹³ $\mathrm{s^{-1}}$ and $\varepsilon_\infty=$ 10.

The field amplitude gives $u=$ 0.00580. At this field the stationary value $\tanh u$ lies below its linear form $u$ by a fraction 1.1 × 10⁻⁵. The formulas above yield $\Delta\varepsilon=$ 1.57 and $\tau=$ 1.25 × 10⁻⁵ s. The peak and the two half-height points are:

| $\omega\tau$ | $f$ (Hz) | $\varepsilon'$ | $\varepsilon''$ |
|---|---|---|---|
| $2-\sqrt3$ | 3400 | 11.47 | 0.394 |
| $1$ | 1.27 × 10⁴ | 10.79 | 0.787 |
| $2+\sqrt3$ | 4.73 × 10⁴ | 10.11 | 0.394 |

## A test that one time is enough

Suppose instead that half the defects have a barrier higher by an assumed 40 meV, with everything else unchanged. Then $\varphi=\tfrac12(e^{-t/\tau_1}+e^{-t/\tau_2})$, where $\tau_1=\tau$ and $\tau_2/\tau_1=$ 4.70. The general integral still applies and gives

$$\frac{\varepsilon''}{\Delta\varepsilon}=\frac12\left[\frac{\omega\tau_1}{1+(\omega\tau_1)^2}+\frac{\omega\tau_2}{1+(\omega\tau_2)^2}\right].$$

Because $(1-x)^2\ge0$, each fraction is at most $1/2$, with equality at $x=1$. Two different times cannot both satisfy $\omega\tau_i=1$ at one frequency, so the peak must lie below $\Delta\varepsilon/2$. Numerical maximisation puts it at $\omega\tau_1=$ 0.461, with height 0.380 $\Delta\varepsilon$ and a full width at half maximum of 1.60 decades.

The total step $\Delta\varepsilon$ is unchanged, since at $\omega=0$ the general integral equals $\varphi(0)-\varphi(\infty)=1$. So take $\Delta\varepsilon$ from the low- and high-frequency limits of $\varepsilon'$ and compare half of it with the loss peak. Within this family of two equally weighted exponentials, equality means $\tau_1=\tau_2$, and a lower peak means two different times.